**Needle-domain length from wall and depolarization energy**

The program tests the law l = r^(3/2) √(Λ/R0), with Λ = ln(2κl/r) − 2 and R0 = 3π ε0 ε_a σ/(8P²). Here l and r are the domain's length and surface radius, P is the polarization, σ the wall energy per area, ε_a and ε_c the permittivities across and along the polar axis, and κ = √(ε_a/ε_c). It asserts that the depolarization energy agrees with a direct sum over charged rings and their images, and that the lengths and local exponents agree with minimization of the full spheroid energy. It also asserts the tip work, the apex field, the stiffness, the pinned limit and the existence of a joint minimum in radius and length with the tip on. For r = 100 nm the law gives 5.06 µm and the full energy 5.07 µm. The local exponent falls from 1.639 at 50 nm to 1.552 at 10,000 nm, so the power 3/2 is approached slowly. The output also sizes the tip's pull on the length, pinning, breakdown at the apex and thermal fluctuation. With a coercive field of 0.2 MV/cm, pinning outweighs the wall energy 17 times at 100 nm, and the law no longer applies.

## Verification by program

```python
"""
Result under test: a needle-shaped 180-degree domain of surface radius r has length
    l = r**1.5 * sqrt(Lam / R0),   Lam = ln(2*kappa*l/r) - 2,
    R0 = 3*pi*eps0*eps_a*sigma / (8*P**2),   kappa = sqrt(eps_a/eps_c),
with local exponent dln(l)/dln(r) = 3/2 + 1/(2*(2*Lam - 1)).
P: spontaneous polarization; sigma: wall energy per area; eps_a, eps_c: relative
permittivities across and along the polar axis. The domain is half a prolate
spheroid below an equipotential surface. The tip imposes the surface potential
U*a/sqrt(rho**2 + a**2). All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import epsilon_0 as eps0, k as kB, e as qe
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipkm1

pi = np.pi
nm = 1e-9
MV_cm = 1e8

# Round model parameters
P, eps_a, eps_c, sigma = 0.50, 50.0, 45.0, 0.050
r0, a_tip, temperature = 100 * nm, 50 * nm, 300.0
Ec_soft, Ec_hard, E_break = 0.001 * MV_cm, 0.2 * MV_cm, 3.0 * MV_cm

kappa = np.sqrt(eps_a / eps_c)
A = pi**2 * sigma / 2
B = 4 * pi * P**2 / (3 * eps0 * eps_a)
R0 = 3 * pi * eps0 * eps_a * sigma / (8 * P**2)


def depol_factor(p):
    """Axial depolarization factor of a prolate spheroid of aspect p > 1."""
    s = p * p - 1
    return (p / np.sqrt(s) * np.arccosh(p) - 1) / s


def wall_energy(r, l):
    ecc = np.sqrt(1 - (r / l)**2)
    return sigma * pi * r**2 * (1 + l / r * np.arcsin(ecc) / ecc)


def depol_energy(r, l):
    n = depol_factor(kappa * l / r)
    return 4 * pi * n * P**2 * r**2 * l / (3 * eps0 * eps_c)


def spheroid_energy(r, l):
    return wall_energy(r, l) + depol_energy(r, l)


def minimum_length(r, Ec=0.0):
    """Length minimizing the full spheroid energy plus pinning dissipation."""
    def cost(logx):
        l = r * np.exp(logx)
        return (spheroid_energy(r, l) + 2 * P * Ec * 2 * pi * r**2 * l / 3) / (A * r * r)
    res = minimize_scalar(cost, bounds=(np.log(8), np.log(1e4)),
                          method="bounded", options={"xatol": 1e-10})
    assert np.log(8.1) < res.x < np.log(9e3)
    return r * np.exp(res.x)


def law_length(r):
    """Length from the derived needle law, on its stable branch."""
    xlow = np.exp(2.5) / (2 * kappa)
    x = brentq(lambda x: x * x - r / R0 * (np.log(2 * kappa * x) - 2), xlow, 1e6)
    return r * x


def log_term(r, l):
    return np.log(2 * kappa * l / r) - 2


def measured_exponent(r, length, h=0.02):
    return np.log(length(r * np.exp(h)) / length(r * np.exp(-h))) / (2 * h)


# Wall area by quadrature of the surface of revolution
r_t, l_t = 1.0 * nm, 10.0 * nm
area = quad(lambda u: 2 * pi * np.cos(u) * np.hypot(np.sin(u), 10 * np.cos(u)),
            0, pi / 2)[0] * nm**2
assert abs(wall_energy(r_t, l_t) / (sigma * area) - 1) < 1e-8
assert abs(wall_energy(r0, 50 * r0) / (A * r0 * 50 * r0) - 1) < 1e-3


def ring_energy(r, l, cut=1.0, nodes=24):
    """Coulomb energy of the bound wall charge with its images, summed over rings."""
    q0 = 2 * P * 2 * pi * r**2
    pref = 1 / (4 * pi * eps0 * np.sqrt(eps_a * eps_c))

    def potential(z):
        rho = r * np.sqrt(1 - z * z)

        def ring(y):
            rho2 = r * np.sqrt(max(0.0, 1 - y * y))
            dz2 = (kappa * l * (z - y))**2
            far2 = (rho + rho2)**2 + dz2
            near2 = (rho - rho2)**2 + dz2
            m1 = max(near2 / far2, 1e-30)    # keeps the logarithm finite
            return y * 2 / pi * ellipkm1(m1) / np.sqrt(far2) * r
        val = quad(ring, -cut, cut, points=[z], limit=300, epsabs=1e-10, epsrel=1e-8)[0]
        return pref * q0 * val / r
    t, w = np.polynomial.legendre.leggauss(nodes)
    zs, ws = cut * (t + 1) / 2, cut * w / 2
    return 0.5 * sum(wi * q0 * zi * potential(zi) for zi, wi in zip(zs, ws))


assert abs(ring_energy(r_t, l_t) / depol_energy(r_t, l_t) - 1) < 1e-5

# Needle law against minimization of the full spheroid energy
radii = np.array([50, 100, 1000, 10000]) * nm
table = []
for r in radii:
    l_full, l_law = minimum_length(r), law_length(r)
    lam = log_term(r, l_law)
    s_full = measured_exponent(r, minimum_length)
    s_law = 1.5 + 0.5 / (2 * lam - 1)
    assert abs(l_law / l_full - 1) < 6e-3    # needle limit drops terms of order (r/l)^2 ln
    assert abs(s_law - s_full) < 6e-3
    table.append((r, l_full, l_law, s_full, s_law))
assert all(table[i][3] > table[i + 1][3] > 1.5 for i in range(3))

l0 = minimum_length(r0)
l0_law = law_length(r0)
lam0 = log_term(r0, l0_law)
Ww, Wd = wall_energy(r0, l0), depol_energy(r0, l0)
needle_Wd = B * r0**4 * (np.log(2 * kappa * l0 / r0) - 1) / l0
assert abs(needle_Wd / Wd - 1) < 5e-3
assert abs(Wd / Ww / ((lam0 + 1) / lam0) - 1) < 0.01

# Stiffness against a finite difference of the full energy
h = 5e-3 * l0
stiff_num = (spheroid_energy(r0, l0 + h) - 2 * spheroid_energy(r0, l0)
             + spheroid_energy(r0, l0 - h)) / h**2
stiff = A * r0 * (2 * lam0 - 1) / (lam0 * l0_law)
assert abs(stiff / stiff_num - 1) < 0.015
thermal = np.sqrt(kB * temperature / stiff)

# Work of the tip per volt, and its part that still depends on length
gt, gw = np.polynomial.legendre.leggauss(300)
gt, gw = (gt + 1) / 2, gw / 2
c_nodes, c_weights = gt**3, gw * 3 * gt**2


def tip_remainder(r, l):
    c = c_nodes
    pot = a_tip / np.sqrt(r**2 * (1 - c * c) + (kappa * l * c + a_tip)**2)
    return 2 * P * 2 * pi * r**2 * np.sum(c_weights * c * pot)


def tip_work(r, l):
    return 4 * pi * P * a_tip * (np.hypot(r, a_tip) - a_tip) - tip_remainder(r, l)


l_far = 1e4 * r0
assert abs(tip_remainder(r0, l_far) / (4 * pi * P * a_tip * r0**2 / (kappa * l_far)) - 1) < 0.01


def column_field(theta, r, l):
    """Tip field integrated down the column at rho = r*sin(theta), per volt."""
    rho, depth = r * np.sin(theta), l * np.cos(theta)

    def field(t):
        s = kappa * depth * t + a_tip
        return depth * a_tip * kappa * s / (rho**2 + s**2)**1.5
    return quad(field, 0, 1, limit=200)[0]


# The same work from the volume integral of the tip field; the integral is
# dimensionless and smooth in theta, the physical prefactor is applied after it
volume_integral = quad(lambda th: np.sin(th) * np.cos(th) * column_field(th, r0, 5 * r0),
                       0, pi / 2, limit=200)[0]
volume_work = 2 * P * 2 * pi * r0**2 * volume_integral
assert abs(volume_work / tip_work(r0, 5 * r0) - 1) < 1e-5


def log_slopes(f, r, l, d=1e-4):
    fr = (f(r * np.exp(d), l) - f(r * np.exp(-d), l)) / (2 * d)
    fl = (f(r, l * np.exp(d)) - f(r, l * np.exp(-d))) / (2 * d)
    return fr, fl


def joint_equilibrium(r):
    """Length and voltage for which (r, l) is stationary with the tip on."""
    lref = minimum_length(r)

    def cond(l):
        gr, gl = log_slopes(spheroid_energy, r, l)
        tr, tl = log_slopes(tip_work, r, l)
        return (gr * tl - gl * tr) / (spheroid_energy(r, l) * tip_work(r, l))
    l = brentq(cond, 0.99 * lref, 3 * lref)
    return l, log_slopes(spheroid_energy, r, l)[0] / log_slopes(tip_work, r, l)[0]


l_tip, U_tip = joint_equilibrium(r0)
total = lambda x, y: (spheroid_energy(r0 * np.exp(x), l_tip * np.exp(y))
                      - U_tip * tip_work(r0 * np.exp(x), l_tip * np.exp(y))) / Ww
d = 0.01
hxx = (total(d, 0) - 2 * total(0, 0) + total(-d, 0)) / d**2
hyy = (total(0, d) - 2 * total(0, 0) + total(0, -d)) / d**2
hxy = (total(d, d) - total(d, -d) - total(-d, d) + total(-d, -d)) / (4 * d**2)
assert hxx > 0 and hxx * hyy > hxy**2        # a true minimum in both r and l
s_tip = measured_exponent(r0, lambda r: joint_equilibrium(r)[0])
assert 0 < l_tip / l0 - 1 < 0.2
assert abs(s_tip - table[1][3]) < 0.1
# without the tip, the energy falls when the radius shrinks
assert log_slopes(spheroid_energy, r0, l0)[0] > 0

# Pinning: crossover radius and the exponent far above it
r_soft = 3 * pi * sigma / (8 * P * Ec_soft)
r_hard = 3 * pi * sigma / (8 * P * Ec_hard)
l_pinned = minimum_length(r0, Ec_soft)
r_big = 10 * r_soft
pinned = lambda r: minimum_length(r, Ec_soft)
l_big = pinned(r_big)
lam_big = log_term(r_big, l_big)
assert abs(l_big**2 / (B * r_big**3 * lam_big / (A * 11)) - 1) < 0.01
s_pinned = measured_exponent(r_big, pinned)
assert abs(s_pinned - 1) < 0.1 < table[3][3] - 1


# Field just outside the apex by direct integration over the wall charge
def apex_field(r, l, delta=1e-5):
    def f(w):
        z = 1 - w * w
        rho2 = r**2 * w * w * (2 - w * w)
        dz = l * (w * w + delta)
        return 2 * w * z * kappa**2 * dz / (rho2 + (kappa * dz)**2)**1.5 * r**2
    edges = [0, 1e-5, 1e-4, 1e-3, 1e-2, 0.1, 0.5, np.sqrt(2)]
    s = sum(quad(f, lo, hi, limit=200)[0] for lo, hi in zip(edges, edges[1:]))
    return 2 * P * 2 * pi * s / (4 * pi * eps0 * np.sqrt(eps_a * eps_c))


apex_formula = lambda r, l: (1 - depol_factor(kappa * l / r)) * 2 * P / (eps0 * eps_c)
assert abs(apex_field(r_t, 5 * r_t) / apex_formula(r_t, 5 * r_t) - 1) < 0.01
E_apex = apex_formula(r0, l0)
N0 = depol_factor(kappa * l0 / r0)
E_in = 2 * P * N0 / (eps0 * eps_c)

# Wall charge lying where the outer field exceeds breakdown, and its energy
n_break = brentq(lambda n: 2 * P * n / (eps0 * (eps_a * (1 - n * n) + eps_c * n * n))
                 - E_break, 0, 1)
slope2 = n_break**2 / (1 - n_break**2)
share = (r0 / l0)**2 / (slope2 + (r0 / l0)**2)
W_whole = ring_energy(r0, l0, 1.0, 32)
W_cut = ring_energy(r0, l0, np.sqrt(1 - share), 32)
drop = 1 - W_cut / W_whole
assert abs(W_whole / Wd - 1) < 1e-3
assert 0 < drop < 3 * share

print("INPUTS (round model values)")
print(f"polarization P = {P*100:.0f} uC/cm2")
print(f"permittivities eps_a = {eps_a:.0f}, eps_c = {eps_c:.0f}; kappa = {kappa:.4f}")
print(f"wall energy sigma = {sigma*1e3:.0f} mJ/m2")
print(f"domain radius r = {r0/nm:.0f} nm; tip length a = {a_tip/nm:.0f} nm")
print(f"temperature = {temperature:.0f} K")
print("NEEDLE AT THIS RADIUS")
print(f"length scale R0 = {R0/nm:.4f} nm; r/R0 = {r0/R0:.1f}")
print(f"logarithmic term Lambda = {lam0:.3f}")
print(f"length from law = {l0_law/nm:.0f} nm = {l0_law*1e6:.2f} um")
print(f"length from full spheroid energy = {l0/nm:.0f} nm")
print(f"aspect ratio l/r (full) = {l0/r0:.1f}")
print(f"wall energy = {Ww/qe/1e3:.0f} keV; depolarization energy = {Wd/qe/1e3:.0f} keV")
print(f"energy ratio Wd/Ww: full = {Wd/Ww:.3f}, (Lambda+1)/Lambda = {(lam0+1)/lam0:.3f}")
print("LENGTH AND LOCAL EXPONENT AGAINST RADIUS")
for r, lf, ll, sf, sl in table:
    print(f"r = {r/nm:.0f} nm: l full {lf/nm:.0f} nm, law {ll/nm:.0f} nm;"
          f" exponent full {sf:.4f}, law {sl:.4f}")
pure = l0 * (radii[2] / r0)**1.5
print(f"pure 3/2 power carried from 100 to 1000 nm: {pure/nm:.0f} nm,"
      f" ratio to full {pure/table[2][1]:.3f}")
print("TIP")
print(f"voltage that selects r = {U_tip:.1f} V")
print(f"length with tip on = {l_tip/nm:.0f} nm; change {100*(l_tip/l0-1):.1f} %")
print(f"local exponent with tip on = {s_tip:.3f}")
print("NEGLECTED EFFECTS")
print(f"soft coercive field = {Ec_soft/MV_cm:.3f} MV/cm; crossover radius {r_soft/nm:.0f} nm")
print(f"soft pinning: q = {r0/r_soft:.3f}; length {l_pinned/nm:.0f} nm,"
      f" change {100*(l_pinned/l0-1):.1f} %")
print(f"exponent at ten soft crossover radii = {s_pinned:.3f}")
print(f"hard coercive field = {Ec_hard/MV_cm:.1f} MV/cm; crossover radius {r_hard/nm:.1f} nm")
print(f"hard pinning: q at r = {r0/r_hard:.1f}")
print(f"field inside domain = {E_in/MV_cm:.4f} MV/cm; outside apex = {E_apex/MV_cm:.1f} MV/cm")
print(f"assumed breakdown field = {E_break/MV_cm:.0f} MV/cm")
print(f"wall charge above breakdown = {100*share:.2f} %")
print(f"energy drop if screened = {100*drop:.2f} % (bound {300*share:.2f} %)")
print(f"stiffness = {stiff:.4f} N/m; thermal length fluctuation = {thermal/nm:.2f} nm")
print("tests ok")
```

Running it gives:

```
INPUTS (round model values)
polarization P = 50 uC/cm2
permittivities eps_a = 50, eps_c = 45; kappa = 1.0541
wall energy sigma = 50 mJ/m2
domain radius r = 100 nm; tip length a = 50 nm
temperature = 300 K
NEEDLE AT THIS RADIUS
length scale R0 = 0.1043 nm; r/R0 = 958.7
logarithmic term Lambda = 2.670
length from law = 5059 nm = 5.06 um
length from full spheroid energy = 5066 nm
aspect ratio l/r (full) = 50.7
wall energy = 780 keV; depolarization energy = 1070 keV
energy ratio Wd/Ww: full = 1.372, (Lambda+1)/Lambda = 1.375
LENGTH AND LOCAL EXPONENT AGAINST RADIUS
r = 50 nm: l full 1642 nm, law 1636 nm; exponent full 1.6390, law 1.6442
r = 100 nm: l full 5066 nm, law 5059 nm; exponent full 1.6134, law 1.6152
r = 1000 nm: l full 196482 nm, law 196467 nm; exponent full 1.5708, law 1.5709
r = 10000 nm: l full 7139284 nm, law 7139244 nm; exponent full 1.5519, law 1.5519
pure 3/2 power carried from 100 to 1000 nm: 160198 nm, ratio to full 0.815
TIP
voltage that selects r = 27.5 V
length with tip on = 5416 nm; change 6.9 %
local exponent with tip on = 1.563
NEGLECTED EFFECTS
soft coercive field = 0.001 MV/cm; crossover radius 1178 nm
soft pinning: q = 0.085; length 4818 nm, change -4.9 %
exponent at ten soft crossover radii = 1.052
hard coercive field = 0.2 MV/cm; crossover radius 5.9 nm
hard pinning: q at r = 17.0
field inside domain = 0.0323 MV/cm; outside apex = 25.1 MV/cm
assumed breakdown field = 3 MV/cm
wall charge above breakdown = 2.13 %
energy drop if screened = 4.88 % (bound 6.39 %)
stiffness = 0.0079 N/m; thermal length fluctuation = 0.72 nm
tests ok
```
